# The equal-mass sunrise integral in two dimensions and its response at large spacelike momentum

## Definitions

The sunrise integral is the two-loop two-point integral with three scalar propagators. Take $\hbar=c=1$, dimension $d=2$ and a common mass $m>0$. With Euclidean momenta $k$, $l$ and $p$,

$$S(t)=\int\frac{d^2k\,d^2l}{\pi^2}\,\frac{1}{(k^2+m^2)(l^2+m^2)\left[(p-k-l)^2+m^2\right]},\qquad t=-p^2 . \tag{1}$$

Spacelike momenta have $t=-Q^2<0$. Timelike values are defined by analytic continuation to $t+i0$. The dimensionless variables are

$$x=-\frac{t}{m^2},\qquad L=\ln x,\qquad f(x)=m^2S,\qquad g(x)=xf(x)=Q^2S .$$

## Statements

**A. Differential equation.** The integral obeys

$$t(t-m^2)(t-9m^2)\,S''+(3t^2-20m^2t+9m^4)\,S'+(t-3m^2)\,S=-6 . \tag{2}$$

It is the unique solution that is regular at $t=0$ and has

$$S(0)=\frac{4\,\mathrm{Cl}_2(\pi/3)}{\sqrt3\,m^2}=\frac{2.3439}{m^2},\qquad \mathrm{Cl}_2(\phi)=\sum_{n\ge1}\frac{\sin n\phi}{n^2}. \tag{3}$$

**B. Homogeneous solutions.** Let $\mathbf K(\mu)=\int_0^{\pi/2}(1-\mu\sin^2\phi)^{-1/2}d\phi$ be the complete elliptic integral with parameter $\mu$. For $w=\sqrt t/m>3$, two independent solutions of the homogeneous equation are

$$y_1=\frac{\mathbf K(\mu)}{\sqrt{(w+3)(w-1)^3}},\qquad y_2=\frac{\mathbf K(1-\mu)}{\sqrt{(w+3)(w-1)^3}},\qquad \mu=\frac{(w-3)(w+1)^3}{(w+3)(w-1)^3}. \tag{4}$$

Above the threshold $t=9m^2$ the imaginary part is $\operatorname{Im}f=8\pi y_1$. The function $S$ is not a finite combination of multiple polylogarithms with algebraic arguments and algebraic coefficients.

**C. Large momentum.** For $|x|>9$,

$$g=3\,\frac{\partial^2G}{\partial\epsilon^2}\bigg|_{\epsilon=0},\qquad G=\sum_{n\ge0}a_n(\epsilon)\,x^{\epsilon-n}, \tag{5}$$

where $a_{-1}=0$, $a_0=1$ and

$$(n-\epsilon)^2a_n=-\left[10(n-\epsilon)(n-1-\epsilon)+3\right]a_{n-1}-9(n-1-\epsilon)^2a_{n-2}. \tag{6}$$

The first terms are

$$f=\frac3x\left[L^2-\frac{3L^2-8L-2}{x}+\frac{15L^2-52L-\tfrac12}{x^2}+\dots\right]. \tag{7}$$

## Question and answer

The reference point is $t=-100\,m^2$, so that $x_0=100$ and $L_0=\ln x_0=4.605$. There the integral has the value $S_0=0.6290/m^2$, and the leading term $3L^2/x$ gives $0.6362/m^2$. In which direction, and by how much, does $S$ move under each of the following changes, made one at a time?

The table gives the ratio of the new value to the reference value. The predictions use the leading large-$x$ term for both values.

| Change | Effect | Predicted ratio | Calculated ratio |
|---|---|---|---|
| 1. $Q^2$ doubled | falls, by less than half | 0.662 | 0.665 |
| 2. All three squared masses doubled | falls, less than in change 1 | 0.722 | 0.718 |
| 3. One squared mass doubled | falls, less than in change 2 | 0.900 | 0.897 |
| 4. Sign of $t$ reversed | real part turns negative, modulus grows | $-0.535+1.36\,i$ | $-0.538+1.41\,i$ |
| 5. Initial value (3) raised by 1 % | rises, by a smaller fraction | 1.00281 | 1.00278 |

## Proofs

Throughout the proofs $m=1$.

### Two integral representations

The Fourier transform of a propagator at distance $r$ is $2\pi K_0(r)$, with $K_0$ the modified Bessel function. The integral (1) is a convolution of three propagators, so it is the transform of a product. The angular integration gives the Bessel function $J_0$:

$$f(x)=4\int_0^\infty r\,J_0(\sqrt x\,r)\,K_0(r)^3\,dr . \tag{8}$$

The second representation starts from the one-loop integral with squared masses $s$ and $\nu$ and with $p^2=x$. One Feynman parameter gives

$$b(x;s,\nu)=\int\frac{d^2k/\pi}{(k^2+s)\left[(p-k)^2+\nu\right]}=\int_0^1\frac{dv}{vs+(1-v)\nu+v(1-v)x}=\frac{2}{\sqrt\lambda}\ln\frac{\sigma+\sqrt\lambda}{2\sqrt{s\nu}}, \tag{9}$$

with $\sigma=x+s+\nu$ and $\lambda=\sigma^2-4s\nu$. For two lines of unit mass that carry the total momentum $k$, the parameter form reads $b(k^2;1,1)=\int_0^1du\;s/(k^2+s)$ with $s=1/[u(1-u)]$. The pair is thus a superposition of propagators of squared mass $s\ge4$. Joining it to a third line of squared mass $\nu$ gives

$$f_\nu(x)=\int_0^1du\;s\,b(x;s,\nu)=\int_4^\infty\frac{2\,ds}{\sqrt{s(s-4)}}\;b(x;s,\nu), \tag{10}$$

and $f=f_1$. For $\nu=1$ the denominator in (9) vanishes at $-x=s/(1-v)+1/v\ge(\sqrt s+1)^2\ge9$. Hence $f$ is analytic in the $x$ plane cut along $x\le-9$.

### The differential equation

Write $\theta=r\,d/dr$, so that Bessel's equation is $\theta^2K_0=r^2K_0$. For $Y=K_0^3$, repeated differentiation gives

$$(\theta^2-3r^2)Y=6K_0(\theta K_0)^2,\qquad(\theta^3-7r^2\theta-6r^2)Y=6(\theta K_0)^3 .$$

Applying $\theta$ to the second right-hand side gives $3r^2$ times the first. The system therefore closes:

$$\left(\theta^4-10r^2\theta^2-20r^2\theta-12r^2+9r^4\right)Y=0 . \tag{11}$$

Multiply by $J=J_0(\sqrt x\,r)$ and integrate by parts with the measure $dr/r$. At infinity all boundary terms vanish exponentially. At the origin $\theta K_0\to-1$, so $\theta^3Y\to-6$ and $[J\,\theta^3Y]_0^\infty=6$. The other boundary terms contain $r^2$ times powers of $\ln r$ and vanish. This leaves

$$6+\int_0^\infty\frac{dr}{r}\,Y\left[\theta^4J-10\,\theta^2(r^2J)+20\,\theta(r^2J)-12r^2J+9r^4J\right]=0 .$$

Let $\vartheta=x\,d/dx$. Because $\theta^2J=-xr^2J$ and $\theta J=2\vartheta J$, the bracket equals $-4r^2\mathcal DJ$, where

$$\mathcal D=x(\vartheta+1)^2+10\,\vartheta(\vartheta+1)+3+\frac9x\,\vartheta^2 .$$

Comparison with (8) gives $\mathcal Df=6$, that is,

$$\left[x(x+1)(x+9)f'\right]'+(x+3)f=6 . \tag{12}$$

Substituting $x=-t/m^2$ and $f=m^2S$ gives (2). At each of the singular points $x=0,-1,-9$ the indicial equation has the double root zero, so one local homogeneous solution is regular and the other contains a logarithm. Regularity at $x=0$ and the value $f(0)$ therefore fix the solution.

### The initial value

At $x=0$, (9) gives $b=\ln s/(s-1)$. The first form of (10) and the symmetry $u\to1-u$ give

$$f(0)=-\int_0^1\frac{\ln[u(1-u)]}{1-u+u^2}\,du=-2\int_0^1\frac{\ln u}{1-u+u^2}\,du .$$

Insert $(1-u+u^2)^{-1}=(2/\sqrt3)\sum_{n\ge1}u^{n-1}\sin(n\pi/3)$ and use $\int_0^1u^{n-1}\ln u\,du=-1/n^2$. The result is (3), which completes statement A.

### The expansion at large momentum

In terms of $g=xf$, equation (12) becomes

$$\vartheta^2g+\frac1x\left[10\,\vartheta(\vartheta-1)+3\right]g+\frac{9}{x^2}(\vartheta-1)^2g=6 . \tag{13}$$

Since $\vartheta=d/dL$, the leading balance is $d^2g/dL^2=6$. The source term thus produces $3L^2$.

With the recurrence (6), the operator on the left of (13) maps $G$ to $\epsilon^2x^\epsilon$. It follows that $G$ and $\partial_\epsilon G$ at $\epsilon=0$ are homogeneous solutions, beginning with $1$ and $L$, and that $3\,\partial_\epsilon^2G$ at $\epsilon=0$ solves the full equation. By Fuchs's theorem the series converge for $|x|>9$, since $x=-9$ is the finite singular point of largest modulus.

It remains to show that $g$ contains no admixture of the two homogeneous solutions. The function $K_0^3$ is smooth for $r>0$ and decays exponentially with all its derivatives. The large-$x$ expansion of its Hankel transform (8) then follows by transforming its small-$r$ expansion term by term, with the integrals defined by analytic continuation. Put $\ell=\ln(re^\gamma/2)$, where $\gamma$ is Euler's constant, so that $K_0=-\ell+O(r^2\ell)$. The generating integral is

$$\int_0^\infty rJ_0(\sqrt x\,r)\,e^{\epsilon\ell}\,dr=-\frac{\epsilon}{x}\,e^{-\epsilon L/2}\;\frac{e^{\gamma\epsilon}\,\Gamma(1+\epsilon/2)}{\Gamma(1-\epsilon/2)} .$$

The last fraction is $1+O(\epsilon^3)$. Two and three derivatives at $\epsilon=0$ give the transforms

$$\ell^2\mapsto\frac Lx,\qquad \ell^3\mapsto-\frac{3L^2}{4x}. \tag{14}$$

Terms with a factor $r^2$ contribute to $f$ at order $x^{-2}$ times logarithms. Hence $g-3L^2\to0$, with no term linear in $L$ and no constant. This proves statement C.

### The elliptic solutions

On the cut, $x=-w^2-i0$. For $s<(w-1)^2$ the logarithm in (9) has an imaginary part, and $\operatorname{Im}b=2\pi/\sqrt\lambda$. Then (10) gives

$$\operatorname{Im}f=4\pi\int_4^{(w-1)^2}\frac{ds}{\sqrt{s(s-4)\left[(w-1)^2-s\right]\left[(w+1)^2-s\right]}} .$$

For a quartic with roots $e_1>e_2>e_3>e_4$, such an integral from $e_3$ to $e_2$ equals $2\mathbf K(\mu)/\sqrt{(e_1-e_3)(e_2-e_4)}$, with $\mu=(e_2-e_3)(e_1-e_4)/[(e_1-e_3)(e_2-e_4)]$. Inserting the roots $(w+1)^2$, $(w-1)^2$, $4$ and $0$ gives $\operatorname{Im}f=8\pi y_1$.

The coefficients and the source of (12) are real, so $y_1$ solves the homogeneous equation. In the variable $w$ that equation is

$$\frac{d}{dw}\left[w(w^2-1)(w^2-9)\frac{dy}{dw}\right]+4w(w^2-3)\,y=0 .$$

By Legendre's relation, the Wronskian of $\mathbf K(\mu)$ and $\mathbf K(1-\mu)$ with respect to $\mu$ is $-\pi/[4\mu(1-\mu)]$. With $d\ln\mu/dw=48/[(w^2-1)(w^2-9)]$ and $1-\mu=16w/[(w+3)(w-1)^3]$, this gives

$$y_1\frac{dy_2}{dw}-y_2\frac{dy_1}{dw}=-\frac{3\pi}{4w(w^2-1)(w^2-9)} .$$

This is the form that Abel's formula requires of a Wronskian, so $y_2$ is a second solution.

### Absence of a polylogarithmic form

A combination of the kind named in statement B is Liouvillian: it is built from rational functions by algebraic operations, integrations and exponentiations. The same holds for its analytic continuations. If $f$ had that form, its discontinuity $16\pi i\,y_1$ would be a nonzero Liouvillian solution of the homogeneous equation.

By Kovacic's classification, a second-order equation with rational coefficients that has a logarithmic singular point and a Liouvillian solution has a solution with a rational logarithmic derivative. Here all singular points are regular and all exponents at the finite ones are zero, so that solution would be a polynomial in $x$. But the homogeneous solutions of (12) behave at infinity as combinations of $1/x$ and $L/x$, and no nonzero polynomial tends to zero. This contradiction completes statement B.

## The five responses

Calculated values use (5) and (6) through $n=4$. At $x_0/2$, $x_0$ and $2x_0$ this sum agrees with numerical integration of (10) to better than one part in $10^5$.

For spacelike momentum, $S=g(Q^2/m^2)/Q^2$. One logarithmic slope therefore governs the response to both scales:

$$\beta=\frac{d\ln g}{d\ln x},\qquad\frac{\partial\ln S}{\partial\ln Q^2}=\beta-1,\qquad\frac{\partial\ln S}{\partial\ln m^2}=-\beta . \tag{15}$$

By (9) and (10), $f$ is a superposition, with positive weights, of terms $1/(A+Bx)$ with $A,B>0$. Each term falls with $x$, while $x$ times each term rises. Hence $0<\beta<1$ for all $x>0$. The leading term $g\simeq3L^2$ gives $\beta\simeq2/L$, which is 0.434 at the reference point. The series gives $\beta=0.441$.

### 1. The squared momentum is doubled

**Reasoning.** The slope $\beta-1$ lies between $-1$ and $0$, so $S$ falls but keeps more than half its value. The factor $1/Q^2$ halves it, and the growth of the squared logarithm restores a part. The predicted ratio is

$$\frac{S}{S_0}\simeq\frac12\left(1+\frac{\ln2}{L_0}\right)^2=0.662 .$$

**Calculation.** The series gives $f(2x_0)=0.4181$. The ratio is 0.665, a fall of 33.5 %. The leading term exceeds $f$ by 1.1 % at $x_0$ and by 0.70 % at $2x_0$. Because this excess shrinks, the prediction overstates the fall.

### 2. All squared masses are doubled

**Reasoning.** At fixed $Q^2$ the prefactor $1/Q^2$ is unchanged, and the mass acts through $g$. Since $\beta>0$, the integral falls. The mass enters the leading term through the logarithm, so the slope is of order $1/L$ and carries no power of $m^2/Q^2$. At the reference point $2/L_0<1/2$, so by (15) a small relative increase of $m^2$ has less effect than the same increase of $Q^2$. For the doubling,

$$\frac{S}{S_0}\simeq\left(1-\frac{\ln2}{L_0}\right)^2=0.722 .$$

**Calculation.** The new point is $x_0/2$, which is inside the domain $|x|>9$ of the series. There $g=45.18$, against $g(x_0)=62.90$. The ratio is 0.718, a fall of 28.2 %. The excess of the leading term grows to 1.6 % at $x_0/2$, so this prediction understates the fall.

### 3. One squared mass is doubled

**Reasoning.** Give one line the squared mass $\nu m^2$. The integrand of (1) decreases with $\nu$, so $S$ falls. The integral is symmetric in its three masses, so at $\nu=1$ each line supplies one third of the slope $-\beta$:

$$\frac{\partial\ln S}{\partial\ln\nu}\bigg|_{\nu=1}=-\frac\beta3=−0.147 .$$

The equal-mass solution thus fixes the linear response to a mass splitting. For a finite change, one factor in (8) becomes $K_0(\sqrt\nu\,r)\simeq-\ell-\tfrac12\ln\nu$. The rules (14) then give $f_\nu\simeq(3L^2-2L\ln\nu)/x$, and for $\nu=2$

$$\frac{S}{S_0}\simeq1-\frac{2\ln2}{3L_0}=0.900 .$$

**Calculation.** Equation (2) presupposes equal masses, so the new value is taken from (10). Numerical integration gives $f_2(x_0)=0.5645$. The ratio is 0.897, a fall of 10.3 %. The change of $\ln S$ is 0.327 times that in change 2, close to the one third of the linear response.

### 4. The sign of $t$ is reversed

**Reasoning.** The point $t=+100\,m^2$ lies above threshold, so $S$ acquires the positive imaginary part given in statement B. It is reached along the half circle $|x|=x_0$ in the lower half plane, on which the series converges. At the end of the path $x=-x_0$ and $L=L_0-i\pi$. The leading term becomes

$$f\simeq-\frac{3(L_0^2-\pi^2)}{x_0}+i\,\frac{6\pi L_0}{x_0}=−0.340+0.868\,i .$$

The real part is negative because $L_0>\pi$. The modulus is predicted to grow by the factor $1+\pi^2/L_0^2=1.47$.

**Calculation.** The continued series gives $\operatorname{Re}f=-0.3385$ and $\operatorname{Im}f=0.8874$, so the modulus grows by the factor 1.51. The closed form (4), with $w=10$ and $\mu=0.98312$, gives independently $8\pi y_1=0.8874$. The imaginary part exceeds the prediction. The second term of (7) accounts for the sign of this difference, since it adds $6\pi(3L_0-4)/x_0^2=0.019$.

### 5. The initial value is raised

**Reasoning.** Solve (2) with $f(0)$ replaced by $(1+\delta)f(0)$, keeping regularity at the origin. The source is unchanged, so the solution shifts by a multiple of the regular homogeneous solution. That solution is

$$H(x)=\int_0^\infty r\,J_0(\sqrt x\,r)\,I_0(r)K_0(r)^2\,dr ,$$

where $I_0$ is the solution of the modified Bessel equation that is regular at $r=0$. Indeed, (11) holds for the cube of any solution of that equation, and hence for any product of three solutions. For $Y=I_0K_0^2$ the limit of $\theta^3Y$ at the origin is zero, so the integration by parts gives $\mathcal DH=0$.

The one-loop analogue of (8) is $b(x;1,1)=2\int_0^\infty rJ_0(\sqrt x\,r)K_0^2\,dr$. At $x=-1$ the function $J_0$ turns into $I_0$, so

$$H(0)=\frac12\int_0^1\frac{du}{1-u+u^2}=\frac{\pi}{3\sqrt3} .$$

At large $x$, (14) gives $H\simeq L/x$. The shift $\Delta f=\delta\,f(0)H(x)/H(0)$ therefore has the sign of $\delta$. It contains one power of $L$ fewer than $f$ and leaves the coefficient of $L^2$ unchanged. At the reference point the prediction is

$$\frac{\Delta f}{f}\simeq\frac{\sqrt3\,f(0)}{\pi L_0}\,\delta=0.281\,\delta .$$

**Calculation.** By (14), $xH-L\to0$ at large $x$, which identifies $xH$ with $\partial_\epsilon G$ at $\epsilon=0$. The series gives $H(x_0)=0.04511$ and $\Delta f/f=0.278\,\delta$. Raising the initial value by 1 % thus raises the solution at $t=-100\,m^2$ by 0.278 %.